\section*{Channel shortening by hydrogen from both contacts}

\subsection*{The model and its conventions}

A model indium zinc oxide transistor has source and drain regions that were treated in a hydrogen plasma. The untreated channel between them has length $L$. The coordinate $x$ runs along the channel, from the edge of the source region at $x=0$ to the edge of the drain region at $x=L$. The premises are these.

\begin{itemize}
\item Hydrogen moves along $x$ with a constant diffusion coefficient $D$. It is neither trapped nor lost to the layers above and below.
\item Each hydrogen atom acts as one donor, so that $N(x,t)$ denotes both the hydrogen and the donor concentration.
\item The treated regions hold the concentration at their edges at $N_s$ for all $t>0$.
\item The channel holds no hydrogen at $t=0$.
\item The film conducts, whatever the gate voltage, where $N\ge N_c$, with $0<N_c<N_s$.
\end{itemize}

The effective length $L_{\mathrm{eff}}$ is the length of the part of the channel with $N<N_c$. If no such part is left, $L_{\mathrm{eff}}=0$ and the gate can no longer interrupt the path from source to drain.

The device has $L=$ 1000 nm and is annealed for $t=$ 3600 s. The assumed parameters of the model are $N_s=$ 10²⁰ cm$^{-3}$, $N_c=$ 10¹⁹ cm$^{-3}$ and $D=$ 10⁻¹³ cm$^2$/s. The task is to find $L_{\mathrm{eff}}$ after the anneal.

\subsection*{A wrong attempt}

\textbf{The solution in this section is wrong. Its answer must not be used.}

Hydrogen from the source obeys the diffusion equation
\begin{equation}
\frac{\partial N}{\partial t}=D\,\frac{\partial^2 N}{\partial x^2}.
\label{eq:diff}
\end{equation}
Put $N=N_s f(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Equation (\ref{eq:diff}) becomes $f''+2\eta f'=0$. With $f(0)=1$ and $f(\infty)=0$ the solution is the complementary error function,
\begin{equation}
N_{\mathrm S}(x,t)=N_s\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right).
\label{eq:single}
\end{equation}
The source profile falls to $N_c$ at the front
\begin{equation}
x_s=2\sqrt{Dt}\;\zeta_c,\qquad \zeta_c=\mathrm{erfc}^{-1}\!\left(\frac{N_c}{N_s}\right).
\label{eq:front}
\end{equation}
Here $\mathrm{erfc}^{-1}$ is the inverse function, and the data give $\zeta_c=$ 1.163. The front lies at $x_s=$ 441.4 nm, short of the midplane at 500.0 nm.

\emph{Because $x_s<L/2$, the two profiles do not overlap, and each half of the channel can be described by the profile of its own contact.}

The drain front is the mirror image of the source front. Subtracting both conducting parts gives
\begin{equation}
L_{\mathrm{sep}}=L-4\sqrt{Dt}\;\mathrm{erfc}^{-1}\!\left(\frac{N_c}{N_s}\right).
\label{eq:sep}
\end{equation}
The wrong answer is an effective length of 117.3 nm, a channel that the gate can still switch off.

\subsection*{The symptom}

The attempt describes the left half by the source profile and the right half by its mirror image. The two pieces have the same value at the midplane but opposite slopes, so the stitched profile has a kink there. From equation (\ref{eq:single}), the flux that reaches the midplane from the source side is
\begin{equation}
J=-D\left.\frac{\partial N_{\mathrm S}}{\partial x}\right|_{x=L/2}
=N_s\sqrt{\frac{D}{\pi t}}\;\exp\!\left(-\frac{L^2}{16Dt}\right)>0 .
\label{eq:flux}
\end{equation}
An equal flux arrives from the drain side. Hydrogen thus flows into the midplane from both sides and none flows out, yet a plane of zero thickness cannot store a finite amount at finite concentration. The stitched profile destroys hydrogen, although the premises contain no sink.

The loss can be counted. Define the dimensionless half-length
\begin{equation}
u=\frac{L}{4\sqrt{Dt}} .
\label{eq:u}
\end{equation}
By time $t$ each contact has supplied $2N_s\sqrt{Dt/\pi}$ atoms per unit area of film cross-section, which is the time integral of the edge flux $N_s\sqrt{D/(\pi t)}$. The time integral of equation (\ref{eq:flux}) is the amount destroyed on each side. Their ratio is
\begin{equation}
\phi=e^{-u^2}-\sqrt{\pi}\,u\,\mathrm{erfc}(u).
\label{eq:loss}
\end{equation}
For the present anneal $u=$ 1.318 and $\phi=$ 3.0\%. The missing atoms are those that should have crossed the midplane and raised the concentration in the other half.

\subsection*{The faulty line}

The faulty line is the sentence in italics. It takes the separation of the two \emph{fronts} for a separation of the two \emph{profiles}. A front marks the place where a profile has fallen to $N_c$. Beyond it the profile continues with a positive concentration.

At the source front the distance to the drain edge is $L-x_s$. In units of $2\sqrt{Dt}$ this distance is $2u-\zeta_c$, so the tail of the drain profile there has the relative height
\begin{equation}
\varepsilon=\mathrm{erfc}(2u-\zeta_c).
\label{eq:eps}
\end{equation}
The condition $x_s<L/2$ means $\zeta_c<u$, hence $2u-\zeta_c>\zeta_c$ and $\varepsilon<N_c/N_s$. It therefore says that the foreign tail is lower than the threshold. Separate profiles require more: the foreign tail must be small compared with the threshold,
\begin{equation}
\mathrm{erfc}(2u-\zeta_c)\ll\frac{N_c}{N_s}.
\label{eq:criterion}
\end{equation}
In the present case the left side is 0.0373 and the right side is 0.10. The condition for separate profiles is not met.

\subsection*{The mended derivation}

\paragraph{Both edges at once.} Equation (\ref{eq:diff}) has to be solved on $0<x<L$ with
\begin{equation}
N(0,t)=N(L,t)=N_s,\qquad N(x,0)=0 .
\label{eq:bc}
\end{equation}
Adding the source and drain profiles gives the right initial state, but at each edge the sum exceeds $N_s$ by the tail from the other edge. Subtracting profiles that start one channel length farther away removes this excess and leaves a smaller deficit. Repeating the correction with alternating sign yields
\begin{equation}
\frac{N}{N_s}=\sum_{k=0}^{\infty}(-1)^k\left[
\mathrm{erfc}\!\left(\frac{kL+x}{2\sqrt{Dt}}\right)
+\mathrm{erfc}\!\left(\frac{(k+1)L-x}{2\sqrt{Dt}}\right)\right].
\label{eq:images}
\end{equation}
Each term satisfies equation (\ref{eq:diff}). For $0<x<L$ each argument tends to infinity as $t\to0$, so the initial concentration is zero. At $x=0$, write $e_k=\mathrm{erfc}[kL/(2\sqrt{Dt})]$. The sum is then
\[
(e_0+e_1)-(e_1+e_2)+(e_2+e_3)-\dots=e_0=1 .
\]
Replacing $x$ by $L-x$ exchanges the two terms in each bracket, so the condition at $x=L$ holds as well. Equation (\ref{eq:images}) is the required solution.

The brackets decrease with $k$ and alternate in sign. The error of a truncated sum is therefore at most the first omitted bracket. The numbers below keep $k=0,1,2$.

\paragraph{Shape of the profile.} The maximum principle states that two bounded solutions of equation (\ref{eq:diff}) that are ordered at the start and at both edges remain ordered in between. Compare $N(x,t+\tau)$ with $N(x,t)$ for $\tau>0$. The edge values agree, and the first starts from $N(x,\tau)\ge0$, so $N$ rises with time at each point. Equation (\ref{eq:diff}) then makes $\partial^2N/\partial x^2$ positive. A convex profile that is symmetric about $L/2$ has its minimum at the midplane. The part with $N<N_c$ is thus one interval centred on the midplane, or it is absent.

\paragraph{Midplane test.} Setting $x=L/2$ in equation (\ref{eq:images}) gives
\begin{equation}
\frac{N_m}{N_s}=2\sum_{k=0}^{\infty}(-1)^k\,\mathrm{erfc}\big[(2k+1)u\big]
=2\,\mathrm{erfc}(u)-2\,\mathrm{erfc}(3u)+\dots
\label{eq:mid}
\end{equation}
If $N_m\ge N_c$, the whole channel conducts and $L_{\mathrm{eff}}=0$. If $N_m<N_c$, put $z=x/(2\sqrt{Dt})$ and find the root $z_c$ between $0$ and $u$ of
\begin{equation}
\sum_{k=0}^{\infty}(-1)^k\Big[\mathrm{erfc}(2ku+z_c)+\mathrm{erfc}\big(2(k+1)u-z_c\big)\Big]=\frac{N_c}{N_s}.
\label{eq:root}
\end{equation}
The effective length is then
\begin{equation}
L_{\mathrm{eff}}=L-4\sqrt{Dt}\;z_c=L\left(1-\frac{z_c}{u}\right).
\label{eq:leff}
\end{equation}

\paragraph{The answer.} After 3600 s the source profile alone gives 0.06241 for the relative concentration at the midplane, which is below the threshold of 0.10. Equation (\ref{eq:mid}) gives 0.1248, which is above it. The correct result is
\begin{equation}
L_{\mathrm{eff}}=0 .
\end{equation}
The source and drain are joined by a conducting film.

\paragraph{A second route.} The difference $N_s-N$ vanishes at both edges and starts at $N_s$. Expanding it in sine modes, each of which decays at its own rate, gives
\begin{equation}
\frac{N}{N_s}=1-\sum_{n=0}^{\infty}\frac{4}{(2n+1)\pi}\,
\sin\frac{(2n+1)\pi x}{L}\;
\exp\!\left[-\frac{(2n+1)^2\pi^2Dt}{L^2}\right].
\label{eq:sine}
\end{equation}
The coefficient follows from $\frac{2}{L}\int_0^L\sin[(2n+1)\pi x/L]\,dx=4/[(2n+1)\pi]$; the even modes have zero overlap with a constant. At the midplane this series gives 0.1248, in agreement with equation (\ref{eq:mid}).

\subsection*{When the separate-profile formula is recovered}

The maximum principle also encloses the solution:
\begin{equation}
\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right)\le\frac{N}{N_s}\le
\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right)+\mathrm{erfc}\!\left(\frac{L-x}{2\sqrt{Dt}}\right).
\label{eq:bounds}
\end{equation}
The lower function has too little hydrogen at $x=L$, and the upper one has too much at both edges. The same lower bound holds for the drain profile. Hence $L_{\mathrm{sep}}$, where it is positive, cannot be shorter than the true effective length: the slip errs on the optimistic side.

For a long channel the correction can be written in closed form. Let $u\to\infty$ at fixed $N_c/N_s$. The leading foreign term in equation (\ref{eq:root}) is $\varepsilon$, because $\mathrm{erfc}(2u+\zeta_c)/\mathrm{erfc}(2u-\zeta_c)\to0$. The slope of $\mathrm{erfc}(z)$ at $\zeta_c$ is $-(2/\sqrt\pi)\,e^{-\zeta_c^2}$. The root therefore moves inward by $z_c-\zeta_c\simeq(\sqrt\pi/2)\,e^{\zeta_c^2}\varepsilon$, and
\begin{equation}
L_{\mathrm{eff}}\simeq L-4\sqrt{Dt}\;\zeta_c-2\sqrt{\pi Dt}\;e^{\zeta_c^2}\,\mathrm{erfc}(2u-\zeta_c).
\label{eq:corr}
\end{equation}
The first two terms are equation (\ref{eq:sep}). The third is the leading error made by leaving out the other contact. After 1800 s it amounts to 0.530 nm, while the root of equation (\ref{eq:root}) gives a difference of 0.534 nm.

\subsection*{How the channel closes}

The midplane concentration rises from zero towards $N_s$, so it passes $N_c$ once. Let $u_*$ be the value of $u$ at which equation (\ref{eq:mid}) equals $N_c/N_s$. The closing time is
\begin{equation}
t_*=\frac{L^2}{16D\,u_*^2}.
\label{eq:tstar}
\end{equation}
Keeping the first term of equation (\ref{eq:mid}) gives the estimate $u_*\simeq\mathrm{erfc}^{-1}[N_c/(2N_s)]$. The omitted terms lower the midplane concentration, so this estimate places the closing too early. For the present ratio it gives 1.3859, and the full condition gives 1.3859.

The last stage of closing follows from the diffusion equation and the symmetric minimum at the midplane. Let $\xi$ be the distance from the midplane to either front, and let $\dot N$ be the rate of rise at the midplane at $t_*$. Equation (\ref{eq:diff}) sets the curvature there to $\dot N/D$. To leading order as $t\to t_*$ from below,
\begin{equation}
N_c=N_c-\dot N\,(t_*-t)+\frac{\dot N}{2D}\,\xi^2 .
\end{equation}
The rate cancels, so $\xi^2=2D(t_*-t)$ and
\begin{equation}
L_{\mathrm{eff}}=2\xi\simeq\sqrt{8D\,(t_*-t)} .
\label{eq:closing}
\end{equation}
The effective length ends with a vertical tangent in time. Equation (\ref{eq:sep}) instead reaches zero with a finite slope. After 3000 s, equation (\ref{eq:closing}) gives 142.5 nm and the root of equation (\ref{eq:root}) gives 143.5 nm.

\subsection*{Size of the error in the transistor}

The table compares the two results for the same device at four anneal times. All lengths are in nm.

\begin{center}
\begin{tabular}{rrrr}
\hline
time (s) & separate profiles & both contacts & overestimate\\
\hline
900 & 558.6 & 558.6 & 0\\
1800 & 375.8 & 375.3 & 0.5\\
3000 & 194.2 & 143.5 & 50.7\\
3600 & 117.3 & 0 & 117.3\\
\hline
\end{tabular}
\end{center}

At the end of the anneal the slip invents 117.3 nm of controllable channel, or 11.7\% of the drawn length. The relative error of the wrong length has no finite value, because the correct length is zero.

The error in the permitted anneal time is finite. Equation (\ref{eq:sep}) reaches zero at $t_{\mathrm{sep}}=L^2/(16D\zeta_c^2)=$ 4620 s, whereas the channel closes at $t_*=$ 3254 s. Their ratio is
\begin{equation}
\frac{t_{\mathrm{sep}}}{t_*}=\left(\frac{u_*}{\zeta_c}\right)^2 ,
\end{equation}
which is 1.42 here. It depends on $N_c/N_s$ but not on $L$ or $D$. A shorter channel closes sooner, yet the slip overstates its closing time by the same factor.

The same comparison can be made for the drawn length at a fixed anneal. The channel survives if $L>4\sqrt{Dt}\,u_*$, which is 1052 nm for 3600 s. Separate profiles would permit any length above $4\sqrt{Dt}\,\zeta_c=$ 882.7 nm. The device, with $L=$ 1000 nm, lies between these limits: the wrong rule accepts it and the correct rule rejects it.

\subsection*{Order of work}

\begin{enumerate}
\item Compute $u=L/(4\sqrt{Dt})$ and $\zeta_c=\mathrm{erfc}^{-1}(N_c/N_s)$.
\item Evaluate the midplane concentration from equation (\ref{eq:mid}). If it reaches $N_c$, the effective length is zero.
\item If it does not, compare $\mathrm{erfc}(2u-\zeta_c)$ with $N_c/N_s$. Where the first is much smaller, equation (\ref{eq:sep}) applies and, if also $\mathrm{erfc}(2u+\zeta_c)\ll\mathrm{erfc}(2u-\zeta_c)$, the last term of equation (\ref{eq:corr}) estimates its error.
\item Otherwise solve equation (\ref{eq:root}) and insert the root in equation (\ref{eq:leff}).
\end{enumerate}